Intersubband polaritons with the quadratic term: gap and stability

**The decision**

A calculation of the polariton energies of doped quantum wells in a cavity has to settle whether the energy quadratic in the electronic polarisation may be dropped. For the stack treated below, dropping it moves the gap between the two polariton branches from 15.5–17.4 meV to 9.7–12.6 meV. At stronger coupling it makes the lower polariton frequency imaginary. With the term kept, the lower frequency stays real and positive at every finite coupling. Two derivations of this follow, one from the quantum Hamiltonian and one from Maxwell's equations for layers.

**The model and its Hamiltonian**

N_w identical wells lie between two perfect metal plates a distance L apart. Each well holds n electrons per unit area, all in the lowest subband. The subbands are parallel parabolas with mass m, separated by ħω0. The background has constant relative permittivity ε. The cavity mode has in-plane wavenumber q with qL ≪ π, so its displacement field D along the growth axis z is uniform in z. Its frequency without the electronic transition is ω_c = cq/√ε, taken positive.

With D as the field variable, the electric field is (D − P)/(ε0ε), and

H = H_el + ∫ [(D − P)²/(2ε0ε) + B²/(2μ0)] dV.

The P² part contains the Coulomb energy of the transition dipoles. The static band bending is left out and sized later.

Let φ1 and φ2 be the real subband functions. A transition has charge profile −eφ1φ2, and dP/dz = −ρ gives P ∝ e g(z), where g(z) is the integral of φ1φ2 from −∞ to z. Orthogonality makes g vanish on both sides of the well. Integration by parts then gives ∫g dz = −z12, with z12 = ∫φ1 z φ2 dz. Define

L_eff = z12²/∫g² dz, f12 = 2mω0 z12²/ħ.

L_eff is the thickness of a uniform slab with the same dipole and the same polarisation energy as the true profile.

The mode varies in the plane as u = √2 cos qx, whose mean square over the area S is one. In well j, with N = nS electrons, the collective excitation is

b_j = N^(−1/2) Σ_i u(x_i) |1⟩⟨2|_i.

Its commutator with b_j† is N^(−1) Σ_i u²(|1⟩⟨1| − |2⟩⟨2|)_i. This is close to 1 when few electrons are excited, so b_j is treated as a boson. The polarisation is P_j = (e√N/S) g u (b_j + b_j†), and its energy is

∫P_j²/(2ε0ε) dV = [e²n z12²/(2ε0ε L_eff)] (b_j + b_j†)².

Replacing z12² by ħf12/(2mω0) turns this into

ħ[ω_P²/(4ω0)] (b_j + b_j†)², ω_P² = f12 e²n/(ε0ε m L_eff).

A uniform D couples to the sum over wells, b = N_w^(−1/2) Σ_j b_j. The other N_w − 1 combinations have no net dipole and stay uncoupled from this cavity mode.

Let Q and Π be the coordinate and momentum of the cavity oscillator, with energy ½Π² + ½ω_c²Q² and

Π = i√(ħω_c/2)(a† − a), D = Π√(ε0ε/(SL)) u.

For the electrons let X = √(ħ/(2ω0))(b + b†), with momentum Y. The cross term −∫DP/(ε0ε) dV contains −∫g dz = z12 for each well, and the sum over wells gives √N_w (b + b†). Therefore

−∫DP/(ε0ε) dV = e z12 √(nN_w/(ε0εL)) Π(b + b†) = κΠX.

Since b + b† = √(2ω0/ħ) X,

κ² = 2ω0e²z12²nN_w/(ħε0εL) = ω_P² N_wL_eff/L = Fω_P², F = N_wL_eff/L.

F is the filling factor. The Cauchy–Schwarz inequality for the total profile G = Σg_j, with no overlap between wells, reads (∫G dz)² ≤ L∫G² dz. This is N_w²z12² ≤ L N_w z12²/L_eff, so F ≤ 1.

Without zero-point constants,

H/ħ = ω_c a†a + ω0 b†b + d(b + b†)² + iΩ(a† − a)(b + b†),

d = ω_P²/(4ω0), Ω = (κ/2)√(ω_c/ω0).

**First derivation: Hopfield's operators**

A normal mode is an operator p = wa + xb + ya† + zb† that satisfies [p,H] = ħωp. (Here x and z are coefficients.) The commutators needed are

[a,H]/ħ = ω_c a + iΩ(b + b†)

[a†,H]/ħ = −ω_c a† + iΩ(b + b†)

[b,H]/ħ = ω0 b + 2d(b + b†) + iΩ(a† − a)

[b†,H]/ħ = −ω0 b† − 2d(b + b†) − iΩ(a† − a).

Both photon lines carry the same sign because [a, a†] = 1 and [a†, −a] = 1. Write s = x − z and compare the coefficients of each operator:

(ω − ω_c)w = −iΩs, (ω + ω_c)y = iΩs

(ω − ω0)x = r, (ω + ω0)z = r, r = 2ds + iΩ(w + y).

The first pair gives

w + y = −iΩs[1/(ω − ω_c) − 1/(ω + ω_c)] = −2iΩsω_c/(ω² − ω_c²).

The second pair gives s = 2ω0r/(ω² − ω0²). Inserting w + y into r and cancelling s leaves

ω² − ω0² = 4dω0 + 4Ω²ω0ω_c/(ω² − ω_c²).

Here 4dω0 = ω_P² and 4Ω²ω0ω_c = κ²ω_c². With ω̃² = ω0² + ω_P²,

(ω² − ω_c²)(ω² − ω̃²) = Fω_P²ω_c². (1)

This is a quadratic equation in ω²:

ω±² = ½{ω_c² + ω̃² ± √[(ω_c² − ω̃²)² + 4κ²ω_c²]}.

The product of its roots is ω_c²(ω̃² − κ²), hence

ω₊ω₋ = ω_cω_L, ω_L² = ω̃² − κ² = ω0² + (1 − F)ω_P². (2)

The square root is real, and the sum and product of the roots are positive. Both ω² are therefore positive at every finite coupling.

The reason is visible in H itself. In oscillator variables the electronic part is ½Y² + ½ω̃²X², because d(b + b†)² adds ½ω_P²X². Completing the square in Π gives

H = ½(Π + κX)² + ½ω_c²Q² + ½Y² + ½ω_L²X². (3)

Completing the square uses up κ²X²/2. The quadratic term supplied ω_P²X²/2, which is at least as much because F ≤ 1. The energy is a sum of squares with positive coefficients, so no displacement can lower it.

The operators also give the composition of each mode. Bosonic normalisation is |w|² + |x|² − |y|² − |z|² = 1. From the coefficient equations,

|w|² − |y|² = Ω²|s|²·4ωω_c/(ω² − ω_c²)²

|x|² − |z|² = |s|²ω/ω0,

where the second line uses x = s(ω + ω0)/(2ω0) and z = s(ω − ω0)/(2ω0). The ratio of the first to the second is κ²ω_c²/(ω² − ω_c²)². By equation (1) this equals (ω² − ω̃²)/(ω² − ω_c²), so the photon weight is

|w|² − |y|² = (ω² − ω̃²)/(2ω² − ω_c² − ω̃²).

It refers to the photon built from D. It equals one half at ω_c = ω̃.

Two tests bear on this derivation. For ω_c = 1.2ω0, ω_P = 0.9ω0 and F = 0.7, diagonalising H in number states gave both polariton frequencies within 3×10⁻⁵ω0 of the formula. Replacing the boson b by N two-level electrons shifted the lowest excitation by 0.0042ω0 for N = 24 and 0.0021ω0 for N = 48. The error halves as N doubles, as expected of a correction of order 1/N.

**Second derivation: Maxwell's equations for layers**

Now treat each well as a slab of thickness L_eff that contains classical oscillators of frequency ω0 and total strength f12 n per area. Driven by the field inside the slab, they give

ε_w = ε[1 + ω_P²/(ω0² − ω²)] = ε(ω̃² − ω²)/(ω0² − ω²).

The normal component D is continuous across the layers. The field averaged over the cavity is therefore E_av = D/(ε0ε_zz), where the inverse permittivities add:

ε/ε_zz = Fε/ε_w + 1 − F = [F(ω0² − ω²) + (1 − F)(ω̃² − ω²)]/(ω̃² − ω²).

The numerator is ω0² + (1 − F)ω_P² − ω², so

ε/ε_zz = (ω_L² − ω²)/(ω̃² − ω²).

For propagation along x, Faraday's law reads ∂E_x/∂z − ∂E_z/∂x = −∂B_y/∂t. Averaging over z removes the first term, since E_x vanishes on the plates, and leaves ∂E_av/∂x = ∂B_y/∂t. For qL ≪ π, B_y is uniform in z. Ampère's law gives ∂B_y/∂x = μ0∂D/∂t. Together,

∂²E_av/∂x² = μ0∂²D/∂t², so q²c² = ε_zzω².

Dividing by ε and using ω_c² = c²q²/ε,

ω_c² = ω²(ω̃² − ω²)/(ω_L² − ω²). (4)

To recover equation (1), multiply out and write ω_L² = ω̃² − κ²:

ω_c²(ω̃² − ω²) − κ²ω_c² = ω²(ω̃² − ω²).

Collecting the factor ω̃² − ω² gives (ω_c² − ω²)(ω̃² − ω²) = κ²ω_c², which is equation (1).

Equation (4) shows the gap directly. For ω_L < ω < ω̃ its right side is negative, and the mode with uniform D has no real q. The modes without net dipole lie at ω̃, on the upper edge, in the limit qL → 0. At finite q they become higher guided modes, with fields that vary along z, and move down into this interval. The gap therefore belongs to the two branches of the uniform mode and is not free of all modes of the stack.

Stability follows as well. Put t = ω² and write the right side of (4) as

R(t) = t[1 + κ²/(ω_L² − t)].

For negative t, which would mean a growing solution, the bracket is positive and R is negative, so R cannot equal ω_c². Between t = 0 and ω_L² both factors increase, and R rises from zero to infinity. It therefore meets ω_c² once, at a positive frequency. This is the lower branch.

**How low the lower branch can go**

Since ω₊² is less than ω_c² + ω̃², the product (2) gives

ω₋ > ω_cω_L/√(ω_c² + ω̃²).

For F < 1 there is also a floor that does not depend on ω_P. Let t0 be the smaller of ω0² and (1 − F)ω_c². With A = ω0² − t0 ≥ 0,

R(t0) = t0(A + ω_P²)/[A + (1 − F)ω_P²] ≤ t0/(1 − F) ≤ ω_c².

Because R increases, the root cannot lie below t0. Hence ω₋ is at least the smaller of ω0 and √(1 − F) ω_c.

In the limit ω_P → ∞ with F, ω0 and ω_c fixed, ω₊/ω_P tends to 1 and ω_L/ω_P to √(1 − F). By (2), ω₋ tends to √(1 − F) ω_c. A completely filled cavity is different: for F = 1, ω_L = ω0, and

ω₋ ≈ ω_cω0/ω_P.

This falls towards zero without reaching it at finite coupling. The statement that the lower branch never softens therefore means that there is no critical coupling. It does not promise a fixed positive floor when F = 1. Separately, ω₋ vanishes as ω_c → 0, like the frequency of the empty guide at long wavelength.

**What dropping the quadratic term does**

Setting d = 0 replaces ω̃ by ω0 in (1) while κ stays. The product of the squared frequencies becomes ω_c²(ω0² − κ²), which is negative for κ > ω0. The model then predicts an instability.

The threshold depends on the variables used. Define Π′ = Π + κX and Y′ = Y + κQ. They commute, because [Π′, Y′] = κ[Π, Q] + κ[X, Y] = −iħκ + iħκ = 0, so the change is canonical. Equation (3) becomes

H = ½Π′² + ½ω_c²Q² + ½(Y′ − κQ)² + ½ω_L²X².

This is the minimal-coupling form, in which κ²Q²/2 plays the part of the squared vector potential. Its spectrum is unchanged. If κ²Q²/2 is dropped, the Q and Y′ part becomes ½(Y′ − κQ)² + ½(ω_c² − κ²)Q², which fails at κ > ω_c instead of κ > ω0. A physical threshold could not depend on the choice of variables, so both are artefacts of truncation.

**A terahertz stack**

The example uses rough round parameters in the regime of GaAs wells with AlGaAs barriers: mass 0.067 electron masses, ε = 13, wells 32 nm wide, barriers 15 nm wide and 0.12 eV high, and 2.0×10¹¹ electrons per cm² from donors inside the wells. There are 25 wells, so L = 25 × 47 nm = 1175 nm. Frequencies are quoted as energies.

Solving the finite well gives ω0 = 12.64 meV, f12 = 0.964 and L_eff = 21.15 nm, from which ω_P = 12.01 meV. Then

F = 25 × 21.15/1175 = 0.450

κ = √0.450 × 12.01 = 8.06 meV

ω̃ = √(12.64² + 12.01²) = 17.4 meV

ω_L = √(17.44² − 8.06²) = 15.5 meV.

The gap is κ²/(ω̃ + ω_L) = 2.0 meV, or 0.48 THz. It is second order in the coupling. The smallest separation of the branches at one cavity frequency is a different quantity. From (2),

(ω₊ − ω₋)² = ω_c² + ω̃² − 2ω_cω_L = (ω_c − ω_L)² + κ².

Its minimum is κ = 8.1 meV, at ω_c = ω_L, where the branches lie at 12.0 and 20.0 meV. The lower one has photon weight 0.63 there, not one half, because equal mixing occurs at ω_c = ω̃.

Without the quadratic term the gap would run from √(12.64² − 8.06²) = 9.7 meV to 12.6 meV. The false instability would begin at 2.0×10¹¹ × (12.64/8.06)² = 4.9×10¹¹ cm⁻², with ω0 and F held fixed.

To follow the coupling upwards, hold ω_c at 15 meV and keep ω0 and F fixed. Multiplying ω_P by 1, 3, 10 and 100 gives ω₋ = 11.72, 11.24, 11.14 and 11.13 meV, approaching √0.55 × 15 = 11.1 meV. With F set to 1 the values are 8.95, 4.65, 1.56 and 0.16 meV. The last agrees with 15 × 12.64/1201 = 0.16 meV.

That sweep is a mathematical continuation. In this well the second subband begins to fill above 3.5×10¹¹ cm⁻². At low temperature, further electrons then enter two parallel subbands at equal rates, and the population difference stops growing. Within the model ω_P stops at 16.0 meV, before the false instability is reached. The truncated model would give wrong energies here without the warning of an imaginary frequency.

**Beside a real device**

The example assumes that every well keeps its electrons. Bare metal plates would draw electrons out of the nearest wells. With a contact barrier of about 0.7 eV, roughly three wells at each plate would be empty. Empty wells do not count in F. With exactly three empty wells at each plate, F = 19 × 21.15/1175 = 0.342, the lower edge rises to 16.0 meV and the gap narrows to 1.5 meV. The next well is in general only partly emptied, and then it has a smaller ω_P and a resonance of its own below 17.4 meV. A well left with three quarters of its electrons resonates at √(12.64² + 0.75 × 12.01²) = 16.4 meV, if the field across it is ignored. It opens a narrow allowed band inside the gap, from about 16.4 to 16.6 meV, so a single F no longer gives the edges. Extra doping near the plates can offset this loss.

For filled wells at low temperature, the largest corrections estimated here come from the interaction between electrons. To first order, static band bending lowers the transition by 1.0 meV. Exchange, in the local-density approximation, acts in two ways. Its response to the oscillating charge lowers the squared electronic frequency by 0.23ω_P², which alone moves the gap edges to 14.4 and 16.5 meV. Its static potential, not included here, is deepest where the electron density is highest, so it lowers the first subband more than the second and acts the other way. To first order it raises the transition by about 0.7 meV. Band bending and both exchange terms together, solved self-consistently, put the edges near 14.0 and 16.2 meV. Both edges fall by 1.3 to 1.4 meV, an amount comparable to the gap width, while the width itself changes only from 2.0 to 2.1 meV. Lattice vibrations, through a rough frequency-dependent ε, move them to 15.3 and 17.2 meV. A simple estimate of nonparabolicity, which ignores the barriers, lowers the transition by about 0.2 meV at the subband bottom and 0.3 meV at the Fermi level. The heavier mass in the barriers, about 0.079 electron masses, lowers it by a further 0.2 meV, and the field penetrates each metal plate to a rough depth of 3.5% of the cavity thickness. Temperature matters more: the population difference, to which ω_P² is proportional, falls to 64% of the density at 77 K and to 22% at 300 K when only these two subbands are counted. At 300 K higher subbands are also occupied and reduce it to about 18%. Electrons in the second subband also switch on the transition to the third, at 20.8 meV. Its strength, oscillator strength times population difference, is about half that of the first transition at 77 K and larger than it at 300 K. The one-transition model then fails. At 77 K the coupling of the two transitions moves the gap from 14.5–15.9 meV to 14.4–15.5 meV and opens a second gap near 21–22 meV. Broadening was not calculated, and a real gap is resolved when the linewidths are well below 2 meV. The remaining estimates are in the numerical output.

The exchange response also marks a limit of the stability result. It acts as an attraction and replaces ω_L² in (3) by ω_L² − δ. Here δ = 0.232 × 12.01² = 33 meV², against ω_L² = 239 meV², so the stack remains stable at this level. If δ exceeded ω_L², the coupled system would become unstable. For δ between ω_L² and ω̃² this takes exchange and the cavity field together, because the electrons at D = 0 would still be stable. The derivations exclude softening within H as written, not softening that appears once attractive interactions left out of H are added.

**What each derivation assumes**

Both derivations assume one transition, parallel subbands, constant ε, lossless plates and qL ≪ π. They differ in how the quadratic term enters and in what they can deliver.

The Hopfield route assumes that the collective excitation is a boson, which requires few excited electrons. It needs the Hamiltonian complete to second order in one consistent set of variables, and dropping a term is possible at the cost shown above. In return it gives operators, normalisation and photon weights.

The layer route assumes linear response and replaces each well by a slab of thickness L_eff. It uses no boson commutator and no choice of gauge. The quadratic term is never written down: it enters through the continuity of D, which makes the field inside a well differ from the field outside. Removing it would mean driving the electrons with D/(ε0ε) instead of the field (D − P)/(ε0ε) that acts on them inside the well. This route gives frequencies and the gap, but no operators or normalisation from which to read photon weights directly. Because it needs only ε_w and ε, it also extends readily to a frequency-dependent background, which is how the lattice correction above was estimated.

Computed values

```
mass 0.067 m0, permittivity 13.0, barrier height 0.12 eV
well 32.0 nm, barrier 15.0 nm, wells 25
density per well 2.00e+11 cm^-2
cavity thickness 1175 nm
subband energies E1 4.24, E2 16.88 meV
bare transition energy 12.64 meV
dipole length |z12| 6.58 nm
oscillator strength f12 0.964
effective length L_eff 21.15 nm
plasma energy 12.01 meV
filling factor F 0.450
gap lower edge 15.47 meV
gap upper edge 17.44 meV
gap width 1.97 meV
gap width 0.477 THz
smallest splitting 8.06 meV
half splitting / lower edge 0.260
half-wave patch width there 11.11 um
cavity, lower, upper (meV), photon weight of lower:
  5.00 4.39 17.60 0.980
  10.00 8.49 18.23 0.892
  15.47 11.96 20.01 0.626
  20.00 13.56 22.81 0.358
  25.00 14.39 26.87 0.189
cavity 15 meV: plasma factor, lower at F, lower at F=1 (meV):
  1 11.722 8.949
  3 11.239 4.652
  10 11.136 1.558
  100 11.125 0.158
  limit at F 11.125 meV, at F=1 zero
false softening density, no P^2 term 4.92e+11 cm^-2
second subband fills above 3.54e+11 cm^-2
plasma energy at that density 15.98 meV
Fermi energy 7.15 meV
Hartree shift of transition -1.03 meV
exchange / plasma term (squares) 0.232
edges with exchange 14.35, 16.46 meV
edges with phonon permittivity 15.34, 17.18 meV
nonparabolic shift (gap 1.5 eV) -0.18 meV
miniband width of subband 2 0.025 meV
population difference / density: 10 K 1.000, 77 K 0.643, 300 K 0.225
oscillator strength f14 0.0309
Doppler spread hbar q vF 0.036 meV
higher cavity modes (q L/pi)^2 0.0112
skin depth / thickness (4e7 S/m) 0.035
spin-model error N=24 0.00420, N=48 0.00209 w0
```
